# Equivalent-oxide-thickness penalty of a depleted silicon capacitor electrode

## Problem

One electrode of a planar memory capacitor is n-type silicon with a uniform active donor density $N=10^{20}\ \mathrm{cm^{-3}}$. The bias makes this electrode positive, so that electrons are pushed away from its surface and ionized donors are exposed. The exposed charge per area has magnitude $Q=3.45\ \mathrm{\mu C/cm^2}$. The other electrode is a metal.

Use the relative permittivities $\kappa_{\rm ox}=3.9$ for SiO$_2$ and $\kappa_{\rm Si}=11.7$ for silicon, and measure voltages from flat band, the condition in which the silicon bands are flat up to the surface.

**(a)** In the depletion approximation, find the depletion depth, the band bending and the equivalent oxide thickness (EOT) that the silicon adds to the capacitor for a small signal.

**(b)** Compare this with the thickness obtained from the ratio of band bending to charge, and explain the difference.

**(c)** The dielectric has an EOT of 0.50 nm and a relative permittivity of 40. Find the small-signal capacitance at the stated charge, with the silicon electrode and with a metal one in its place.

**(d)** Find the charge stored at a fixed 0.50 V from flat band, again for both electrodes.

**(e)** The depletion approximation gives the electron density a sharp edge. Determine how a smooth edge changes the answer to (a), and examine the other conditions on which that answer rests.

## Solution

### (a) Depth, bending and small-signal penalty

Let $x$ be the distance into the silicon from its surface. The depletion approximation makes the electron density zero for $0<x<W$ and equal to $N$ for $x>W$. All donors are taken as ionized and are treated as a continuous background. There are no holes at the surface and no fixed charge at the interface.

The exposed charge is the donor charge in the depleted layer:

$$Q=qNW,\qquad W=\frac{Q}{qN},$$

where $q$ is the elementary charge. The permittivity does not enter $W$. Here $Q/q=2.153\times10^{13}\ \mathrm{cm^{-2}}$, so

$$W=\frac{2.153\times10^{13}\ \mathrm{cm^{-2}}}{10^{20}\ \mathrm{cm^{-3}}}=2.153\times10^{-7}\ \mathrm{cm}=2.153\ \mathrm{nm}.$$

Let $E(x)$ be the magnitude of the field. It vanishes in the neutral bulk, and by Gauss's law its value at $x$ is the exposed charge between $x$ and $W$ divided by $\varepsilon_{\rm Si}=\kappa_{\rm Si}\varepsilon_0$:

$$E(x)=\frac{qN(W-x)}{\varepsilon_{\rm Si}},\qquad E(0)=\frac{Q}{\varepsilon_{\rm Si}}=3.33\ \mathrm{MV/cm}.$$

The band bending $\psi$ is the voltage across the depleted layer:

$$\psi=\int_0^W E\,dx=\frac{qN}{\varepsilon_{\rm Si}}\left(W^2-\frac{W^2}{2}\right)=\frac{qNW^2}{2\varepsilon_{\rm Si}}=\frac{Q^2}{2\varepsilon_{\rm Si}qN}.$$

The last form follows on inserting $W=Q/(qN)$. Since the field falls linearly, $\psi$ is half the surface field times the depth, which gives $0.359$ V.

A small signal measures how much the voltage changes when a little charge is added. The reciprocal small-signal capacitance of the silicon, per area, is therefore

$$\frac{1}{C_{\rm Si}}=\frac{d\psi}{dQ}=\frac{2Q}{2\varepsilon_{\rm Si}qN}=\frac{W}{\varepsilon_{\rm Si}}.$$

This is a parallel-plate capacitor of thickness $W$. The donors already exposed stay as they are, and the added charge $\delta Q$ appears at the depletion edge, at distance $W$ from the surface.

The EOT of a layer is the thickness of SiO$_2$ with the same capacitance. Setting $\varepsilon_{\rm ox}/t_{\rm pen}=\varepsilon_{\rm Si}/W$, with $\varepsilon_{\rm ox}=\kappa_{\rm ox}\varepsilon_0$, gives

$$\boxed{t_{\rm pen}=\frac{\kappa_{\rm ox}}{\kappa_{\rm Si}}\,\frac{Q}{qN}=\frac{3.9}{11.7}\times2.153\ \mathrm{nm}=0.718\ \mathrm{nm}}$$

The penalty is about 0.7 nm, and the corresponding capacitance is $4.81\ \mathrm{\mu F/cm^2}$. The penalty is proportional to $Q$ and inversely proportional to $N$, so it belongs to a stated charge and is not a constant of the electrode.

### (b) Why the ratio of bending to charge gives half

The ratio $\psi/Q$ defines another thickness:

$$t_{\rm stat}=\varepsilon_{\rm ox}\frac{\psi}{Q}=\varepsilon_{\rm ox}\frac{Q}{2\varepsilon_{\rm Si}qN}=\frac{t_{\rm pen}}{2}=0.359\ \mathrm{nm}.$$

The factor of two reflects where the charge sits. The whole charge $Q$ is spread evenly over $0<x<W$ and has its mean position at $W/2$. The added charge $\delta Q$ sits at $W$. The static thickness $t_{\rm stat}$ gives the total charge held at a given voltage, while $t_{\rm pen}$ gives the response to a small change about that state.

### (c) The complete capacitor at the stated charge

With no charge at the interface, the dielectric and the silicon carry the same $Q$, and their voltages add:

$$V(Q)=\frac{Q}{C_d}+\frac{Q^2}{2\varepsilon_{\rm Si}qN},\qquad C_d=\frac{\varepsilon_{\rm ox}}{t_d},\qquad t_d=0.50\ \mathrm{nm}.$$

Differentiation gives the reciprocal of the total small-signal capacitance $C$:

$$\frac1C=\frac{dV}{dQ}=\frac{t_d}{\varepsilon_{\rm ox}}+\frac{W}{\varepsilon_{\rm Si}}=\frac{t_d+t_{\rm pen}}{\varepsilon_{\rm ox}}.$$

Equivalent oxide thicknesses therefore add, and the total is $0.500+0.718=1.218$ nm. The capacitance is $2.84\ \mathrm{\mu F/cm^2}$. A metal electrode, treated as having no voltage drop of its own, gives $6.91\ \mathrm{\mu F/cm^2}$. At equal charge the silicon electrode leaves a fraction $0.500/1.218=0.411$ of the capacitance.

The two capacitors are not at equal voltage in this comparison. The dielectric takes 0.500 V in both, but the silicon takes a further 0.359 V, which brings the total to 0.858 V after rounding.

The physical thickness of the dielectric is $0.50\times40/3.9=5.13$ nm, and its field is 0.97 MV/cm. In SiO$_2$ the same charge would require 9.99 MV/cm, since the field is $Q$ divided by the permittivity.

### (d) The charge at fixed voltage

Now $V$ is held at 0.50 V and $Q$ is unknown. Write $a=\varepsilon_{\rm Si}qN$. Multiplying the equation for $V(Q)$ by $2a$ and collecting terms gives

$$Q^2+\frac{2a}{C_d}Q-2aV=0,\qquad Q=-\frac{a}{C_d}+\sqrt{\frac{a^2}{C_d^2}+2aV}.$$

The positive root is taken because $Q$ is a magnitude.

For the numbers, it helps to measure $Q$ in units of the metal-electrode charge $C_dV=3.45\ \mathrm{\mu C/cm^2}$. Let $r=Q/(C_dV)$. The dielectric then takes $0.500\,r$ volts. The silicon takes $0.359\,r^2$ volts, because its bending is quadratic in charge and equals 0.359 V at $r=1$. Hence

$$0.359\,r^2+0.500\,r-0.500=0,$$

$$r=\frac{-0.500+\sqrt{0.250+4(0.359)(0.500)}}{2(0.359)}=0.674.$$

The silicon electrode stores $2.33\ \mathrm{\mu C/cm^2}$ instead of 3.45. Its small-signal penalty has fallen in proportion to the charge, to $0.674\times0.718=0.484$ nm.

The static thickness of part (b) gives the same charge. At this bias it is $0.484/2=0.242$ nm, and $0.500/(0.500+0.242)=0.674$. Using the full small-signal penalty here would underestimate the stored charge.

Two limits show how the depletion formula behaves. For small $V$, put $y=2C_d^2V/a$, so that $Q=(a/C_d)(\sqrt{1+y}-1)$. With $\sqrt{1+y}\simeq1+y/2-y^2/8$,

$$Q\simeq\frac{a}{C_d}\left(\frac y2-\frac{y^2}{8}\right)=C_dV\left(1-\frac{C_d^2V}{2a}\right).$$

In this formula the fractional loss of charge grows as $C_d^2$. In the opposite limit, $y\gg1$, the root tends to $Q\simeq\sqrt{2aV}$. The silicon then takes nearly all the voltage, and further thinning of the dielectric gains little charge.

Neither limit describes the present capacitor well. The first requires $V\ll a/(2C_d^2)=0.17$ V, and in that range the bending is so small that many electrons remain at the surface, where the depletion approximation assumes none. Part (e) treats this case. The second is cut off by holes, which collect at the surface once the bending somewhat exceeds the silicon gap. At a bending of 1.12 V, about equal to the gap, the depletion formula still puts 0.88 V across the dielectric, so the silicon is far from taking nearly all the voltage.

### (e) A smooth electron edge and the other conditions

**Force balance.** Let $n(x)$ be the actual electron density, and keep the definition $W=Q/(qN)$. Consider the electrons between the surface and a plane deep in the bulk. In a steady state the forces on them, per area, sum to zero. The surface wall pushes them into the bulk with pressure $P_w$, and the field pushes them the same way. The bulk electron pressure $P_0$ pushes them back:

$$P_w+q\int nE\,dx=P_0.$$

Poisson's equation, $dE/dx=-q(N-n)/\varepsilon_{\rm Si}$, gives $qn=qN+\varepsilon_{\rm Si}\,dE/dx$. Therefore

$$q\int nE\,dx=qN\int E\,dx+\varepsilon_{\rm Si}\int E\frac{dE}{dx}dx=qN\psi-\frac{Q^2}{2\varepsilon_{\rm Si}},$$

because $E$ runs from $Q/\varepsilon_{\rm Si}$ at the surface to zero. Solving for the bending, and then differentiating at constant $P_0$, gives

$$\psi=\frac{Q^2}{2\varepsilon_{\rm Si}qN}+\frac{P_0-P_w}{qN},\qquad \frac{d\psi}{dQ}=\frac{W}{\varepsilon_{\rm Si}}-\frac{1}{qN}\frac{dP_w}{dQ}.$$

If the electrons do not reach the surface, $P_w=0$. The bending then exceeds the depletion value by the constant $P_0/(qN)$, but the small-signal penalty is unchanged, however smooth the edge. The whole electron profile simply moves inward by $\delta Q/(qN)$ when charge is added. The mean position of the added charge is

$$\frac1N\int x\frac{dn}{dx}dx=\frac1N\int(N-n)\,dx=\frac{Q}{qN}=W,$$

where the integration by parts has no boundary term, since $x(n-N)$ vanishes at both ends.

**Semiclassical electrons.** Here the pressure is a local function of density, and a change of local chemical potential $d\mu$ changes it by $n\,d\mu$. At the surface $d\mu=-q\,d\psi$, so $dP_w=-qn_s\,d\psi$, where $n_s$ is the surface density. Inserting this and collecting the terms in $d\psi/dQ$ gives

$$\frac{d\psi}{dQ}=\frac{W}{\varepsilon_{\rm Si}(1-n_s/N)}.$$

At this doping the electrons are degenerate: the Fermi level lies 0.065 eV above the conduction-band edge at 300 K. A calculation with Fermi–Dirac statistics gives a bending of 0.400 V, larger than the depletion value by the pressure term of 0.042 V within rounding. The surface fraction $n_s/N$ is $6.5\times10^{-7}$, and the penalty remains 0.718 nm. At 85 °C the bending is 0.404 V and the penalty is the same to this precision.

The stored charge at fixed voltage is more sensitive, because it depends on the bending itself. At 0.50 V the same statistics give $2.18\ \mathrm{\mu C/cm^2}$, about 6% below the depletion result of part (d). This value does not include the quantum effects considered below, whose size depends on the zero from which the voltage is counted. With an impenetrable wall the bands are not flat at zero charge: the electrons kept away from the wall leave a dipole that lowers the surface band edge by about 0.13 V. If the 0.50 V is counted from zero charge, the hard-wall Schrödinger–Poisson model stores about $1.8\ \mathrm{\mu C/cm^2}$, some 20% below the depletion result.

The correction matters near flat band. At a bending of 0.08 V, $n_s/N=0.131$, and direct numerical differentiation gives a penalty of 0.283 nm, in agreement with the corrected formula. Without the factor $1/(1-n_s/N)$ the result would be 0.246 nm.

At flat band itself the penalty stays finite. For small bending, $N-n=(dn/d\mu)\,q\phi$, where $\phi(x)$ is the local bending. Poisson's equation becomes $\phi''=\phi/\lambda^2$ with $\lambda^2=\varepsilon_{\rm Si}/(q^2\,dn/d\mu)$. Its decaying solution is $\phi=\psi e^{-x/\lambda}$, so $Q=\varepsilon_{\rm Si}\psi/\lambda$ and the penalty is $(\kappa_{\rm ox}/\kappa_{\rm Si})\lambda$. The depletion formula instead goes to zero there.

These penalties near flat band are semiclassical. An impenetrable wall also excludes electrons from a thin layer beside it. This raises the penalty near flat band strongly and is not included in these values. In the hard-wall model described next, the penalty is about 0.38 nm at zero charge instead of the semiclassical 0.20 nm, and about 0.45 nm instead of 0.283 nm at the charge of the 0.08 V example.

**Quantum tails.** Electrons also tunnel into the depleted layer. A self-consistent Schrödinger–Poisson calculation was made at 300 K for a (100) surface, with effective masses of 0.916 and 0.19 electron masses and an impenetrable wall at the surface. It gives a penalty of 0.749 nm, 4.4% above the depletion value. The figure depends on orientation: (110) and (111) surfaces give 0.753 and 0.755 nm, about 5% above, so for polysilicon grains of mixed orientation it is only indicative.

The force balance gives the sign. The tails press on the wall, and added charge drives them away, so $dP_w/dQ<0$ and $d\psi/dQ$ rises. With the wall pressure evaluated in the same model, the force balance also gives 0.749 nm, so the change of wall pressure accounts for the whole 4.4%. The semiclassical surface density misses this effect because it contains no tunnelling. The calculation omits exchange and correlation among the electrons and their leakage into a dielectric barrier of finite height.

**Inversion and breakdown.** The silicon field of 3.33 MV/cm is high, but it acts over about 2 nm. With a rough gap of 1.12 eV, the Fermi level at the surface is still 0.785 eV above the valence-band edge, so few holes collect there. The valence-band edge at the surface lies about 0.7 eV below the conduction-band edge of the bulk, so no valence state there matches a bulk conduction state in energy, and elastic tunnelling between the bands is excluded. An electron that crosses the layer gains about 0.4 eV, less than the gap, and cannot create an electron–hole pair from that energy. Gap narrowing by heavy doping reduces these margins and is not included.

**Discrete donors.** A cube of side $W$ contains on average $NW^3=1.00$ donor. The depleted layer is therefore about one donor spacing thick, and a continuous background can describe at most an average over a large area. The unscreened potential of one donor at distance $W$ is

$$\frac{q}{4\pi\varepsilon_{\rm Si}W}=0.057\ \mathrm{V},$$

about 16% of the depletion bending. This sets a scale for local variations of potential. It is not an estimate of the error in the area-averaged penalty, which has not been calculated here.

### The model beside a real memory capacitor

A donor density near $10^{20}\ \mathrm{cm^{-3}}$ is roughly that of heavily doped polysilicon. A dielectric EOT near 0.5 nm and a permittivity near 40 are roughly those of zirconia-based DRAM capacitors, which use metal nitride electrodes. The example thus places a silicon electrode on a dielectric normally paired with a metal, and it shows what that exchange would cost. The real combination would probably fare worse, because an oxide-like layer tends to form between silicon and a deposited oxide. Each nanometre of SiO$_2$ adds a nanometre of EOT, and at the stated charge its field would be about 10 MV/cm, where leakage and breakdown become serious.

The density $N$ counts active donors only, and it can be well below the density of dopant atoms. If the active density is half the stated value and the charge is held fixed, the depth doubles to 4.307 nm and the penalty to 1.436 nm, while the bending rises to 0.717 V. Grain boundaries, interface traps and the curvature of a real storage node are also left out. The planar result requires a radius of curvature much larger than $W$.

The penalty also depends on polarity. With the opposite sign of charge, electrons accumulate at the silicon surface and the depletion formula does not apply. A DRAM cell whose common plate is held midway between the two storage levels sees both signs of voltage, so a silicon storage electrode can be depleted in one state and accumulated in the other, with the flat-band voltage shifting the balance between them.

The numerical output below lists the main values used here.

## Table of computed values

```
Depletion charge Q: 3.45 uC/cm2
Active donor density N: 1.0e+20 cm^-3
Relative permittivity SiO2: 3.9
Relative permittivity Si: 11.7
Exposed donors per area Q/q: 2.153e+13 cm^-2
Depletion depth W: 2.153 nm
Surface field in Si: 3.33 MV/cm
Band bending, depletion approx: 0.359 V
Small-signal EOT penalty: 0.718 nm
Penalty, numerical Poisson slope: 0.718 nm
Static EOT penalty from psi/Q: 0.359 nm
Silicon small-signal capacitance: 4.81 uF/cm2
Dielectric EOT: 0.50 nm
Dielectric relative permittivity: 40
Dielectric thickness: 5.13 nm
Field if dielectric were SiO2: 9.99 MV/cm
Field in chosen dielectric: 0.97 MV/cm
Dielectric voltage at stated Q: 0.500 V
Total voltage at stated Q: 0.858 V
Total small-signal EOT: 1.218 nm
Capacitance, metal electrode: 6.91 uF/cm2
Capacitance, Si electrode: 2.84 uF/cm2
Capacitance ratio Si/metal: 0.411
Fixed bias from flat band: 0.50 V
Charge at fixed bias, metal: 3.45 uC/cm2
Charge at fixed bias, Si: 2.33 uC/cm2
Charge ratio at fixed bias: 0.674
Penalty at fixed bias: 0.484 nm
Fermi-Dirac charge at fixed bias: 2.18 uC/cm2
Fermi level above band edge, 300 K: 0.065 eV
Fermi-Dirac bending, 300 K: 0.400 V
Bending shift from electron pressure: 0.042 V
Surface electron fraction n_s/N, 300 K: 6.5e-07
Fermi-Dirac penalty, 300 K: 0.7178 nm
Fermi-Dirac bending, 358.15 K: 0.404 V
Fermi-Dirac penalty, 358.15 K: 0.7178 nm
Weak-depletion test: bending: 0.08 V
Weak-depletion test: n_s/N: 0.131
Weak-depletion test: numerical penalty: 0.2832 nm
Weak-depletion test: formula penalty: 0.2832 nm
Schroedinger-Poisson penalty, 300 K: 0.7492 nm
Quantum change of penalty: 4.38 %
Rough silicon gap used: 1.12 eV
Surface Fermi level above valence edge: 0.785 eV
Half activation: depletion depth: 4.307 nm
Half activation: penalty: 1.436 nm
Half activation: bending: 0.717 V
Mean donor number in W^3: 1.00
One-donor potential at distance W: 0.057 V
```
